# Why Exclusive Pairs Make Spin-Dependent Recombination Nearly Independent of Magnetic Field

## Definitions and conventions

Two carriers, a and b, are held at neighbouring defects. Each has spin 1/2. Together they form a pair that can end in two ways: the carriers recombine, or the pair dissociates and both carriers leave without recombining. Pairs form at a fixed rate \(G\). Recombination has rate \(r_S\) from the singlet and \(r_T\) from the triplets. Usually \(r_T\ll r_S\), because the final state is a singlet and the triplet reaches it only through weak spin-orbit coupling. Dissociation has rate \(d\) for every spin state.

The pair is exclusive: neither carrier changes partner before the pair ends. This is the central assumption of the Kaplan-Solomon-Mott model.

A field \(B\) defines the axis along which spins are \(\uparrow\) or \(\downarrow\). Write \(\sigma_a,\sigma_b=\pm1\) for the two orientations, with \(+1\) the thermally favoured one. Rates are in \(\mu\text{s}^{-1}\), angular frequencies in rad/\(\mu\)s, and \(N\) is the mean number of pairs present.

Three conditions hold at first. The field is much larger than the hyperfine fields of nearby nuclei. The two precession frequencies differ by much more than the spin-spin coupling and the loss rates. Thermal spin polarization is neglected, so the four spin states are created equally often.

## Loss rates of the four spin states

The singlet is \((|\uparrow\downarrow\rangle-|\downarrow\uparrow\rangle)/\sqrt2\). It has overlap probability 1/2 with \(|\uparrow\downarrow\rangle\) and with \(|\downarrow\uparrow\rangle\), and zero with the two parallel states. Because the precession frequencies differ, a pair born in the singlet oscillates rapidly between singlet and the triplet \(T_0\). On the time scale of recombination, every antiparallel pair is therefore half singlet and half triplet. The total loss rates are

\[
k_A=d+\tfrac12(r_S+r_T),\qquad k_P=d+r_T .
\]

Their mean and half difference are

\[
m=\frac{k_A+k_P}{2}=d+\frac{r_S+3r_T}{4},\qquad
u=\frac{k_A-k_P}{2}=\frac{r_S-r_T}{4},
\]

so that \(k_A=m+u\) and \(k_P=m-u\).

Spin flips carry pairs between the two groups. If each spin relaxes with time \(T_1\), it flips at rate \(1/(2T_1)\) in either direction when polarization is negligible. Either spin can flip, so the transfer rate is \(w_0=1/T_1\). Microwaves resonant with spin a add a flip rate \(W\). Flipping a turns \(\uparrow\uparrow\) into \(\downarrow\uparrow\) and \(\downarrow\downarrow\) into \(\uparrow\downarrow\), and the reverse, so it also transfers pairs between groups. With \(w=w_0+W\),

\[
\dot n_A=\tfrac G2-(m+u)n_A-w(n_A-n_P),
\]
\[
\dot n_P=\tfrac G2-(m-u)n_P+w(n_A-n_P).
\]

## The steady state and the signal

Setting both derivatives to zero gives

\[
(m+u+w)n_A-wn_P=\tfrac G2,\qquad
-wn_A+(m-u+w)n_P=\tfrac G2 .
\]

The determinant is

\[
D=(m+w)^2-u^2-w^2=m^2-u^2+2mw .
\]

Cramer's rule then gives

\[
n_A=\frac{G(m-u+2w)}{2D},\qquad n_P=\frac{G(m+u+2w)}{2D},
\]

and their sum is

\[
N(w)=\frac{G(m+2w)}{m^2-u^2+2mw}.
\]

For \(u>0\) there are more parallel than antiparallel pairs, although both kinds are created equally often. The parallel ones accumulate because they disappear more slowly. This imbalance comes from the loss rates, with no help from the Zeeman energy.

In the steady state, every pair created either recombines or dissociates. The recombination rate is therefore \(R=G-dN\). To see how \(N\) responds to flips, subtract its value for complete mixing, \(G/m\):

\[
N(w)-\frac Gm
=G\,\frac{m(m+2w)-(m^2-u^2+2mw)}{mD}
=\frac{Gu^2}{m(m^2-u^2+2mw)} .
\]

The excess falls as \(w\) grows. Strong resonance, \(W\to\infty\), removes it, and recombination rises by

\[
\boxed{\Delta R_{\rm sat}=d\left[N(w_0)-\frac Gm\right]
=\frac{G\,d\,u^2}{m\,[m(m+2w_0)-u^2]}}
\]

The field does not appear. It determines the microwave frequency at which the flips occur, but the population difference on which they act is produced by recombination and dissociation.

The square of \(u\) has a direct meaning. One factor measures the imbalance that unequal losses create. The other measures how much the loss changes when a pair is moved from one group to the other. The signal would be positive even if triplets recombined faster than singlets.

It helps to define \(w_c=(m^2-u^2)/(2m)\). Then \(D=2m(w_c+w)\), and for finite microwave power

\[
\Delta R(W)=\frac{Gdu^2}{2m^2}\left[\frac1{w_c+w_0}-\frac1{w_c+w_0+W}\right]
=\Delta R_{\rm sat}\frac{W}{w_c+w_0+W}.
\]

Thus \(w_c\) is the relaxation rate that halves the saturated signal of a relaxation-free pair.

## What exclusivity does, and what else is needed

Suppose now that carriers change partners at random, at rate \(x\). Without polarization, a new pair is antiparallel with probability 1/2. The exchange contributes

\[
\dot n_A\big|_{\rm exchange}=-xn_A+\frac{xN}{2}
=-\frac x2(n_A-n_P),
\]

because \(N=n_A+n_P\). This has the form of spin relaxation, with \(w_0\) replaced by \(w_0+x/2\). An individual spin need not flip. Exchange destroys the knowledge that this carrier and its present partner have survived together, and that correlation is what resonance acts on. The signal is halved when \(x/2=w_c+w_0\).

A large signal at small polarization requires that \(x\) not greatly exceed \(2(w_c+w_0)\), but this does not suffice. If \(r_S=r_T\), then \(u=0\) and nothing distinguishes the groups. If relaxation is much faster than \(w_c\), it equalizes the groups before the microwaves can. Dissociation is needed too: at \(d=0\), with a finite steady state, every pair recombines eventually. Resonance then changes the number of waiting pairs but leaves \(R=G\).

The limit of small \(d\) needs care. Take \(r_T=0\) and \(w_0=0\). Then \(m\to u\to r_S/4\), while \(m^2-u^2=k_Ak_P\to dr_S/2\). Hence

\[
\frac{\Delta R_{\rm sat}}{G}\to
\frac{d\,u^2}{m\,(dr_S/2)}=\frac{d\,(r_S/4)}{dr_S/2}=\frac12 .
\]

Parallel pairs have no other exit, so all of them dissociate, however slowly. Resonance rescues this half of the pairs. Any fixed \(r_T\) or \(w_0\) supplies another route, and the signal then vanishes as \(d\to0\).

## Where a square law in field comes from

If partner exchange is very fast, the correlation created by selective loss is gone. What remains is the thermal polarization of each carrier,

\[
P=\tanh\frac{g\mu_BB}{2k_BT}.
\]

Let carriers have this polarization when captured. Define \(M_a=\sum\sigma_an\), and similarly \(M_b\), where \(n\) denotes the four populations and the sum runs over the states. Also define \(C=\sum\sigma_a\sigma_bn=n_P-n_A\). A state's loss rate is \(m-u\sigma_a\sigma_b\). Summing the rate equations gives

\[
0=G-mN+uC,
\]
\[
0=GP-mM_a+uM_b-\frac{M_a-PN}{T_1}.
\]

The \(u\) term in the second line follows from \(\sigma_a^2=1\). By symmetry \(M_a=M_b=M\) without microwaves. To leading order \(G=mN\), so

\[
M\left(m-u+\frac1{T_1}\right)=PN\left(m+\frac1{T_1}\right).
\]

Fast exchange makes the partners statistically independent: \(C=M_aM_b/N=pN\), where

\[
p=P^2\left[\frac{m+1/T_1}{m-u+1/T_1}\right]^2 .
\]

The bracket exceeds one for \(u>0\) because carriers of the majority orientation more often meet a parallel partner and survive longer. The first balance equation gives \(N-G/m=uC/m\simeq uGp/m^2\). Saturating spin a makes \(M_a=0\), hence \(C=0\), and

\[
\Delta R_{\rm exchange}\simeq\frac{G\,d\,u\,p}{m^2}\propto B^2
\quad(g\mu_BB\ll k_BT).
\]

This is the field dependence expected when recombination reads the thermal polarization of independent carriers. Exclusive pairs supply their own, much larger correlation.

The limit is a demanding one. At a finite exchange rate \(x\gg m\), selective loss still leaves a correlation \(C\simeq uN/x\). A saturated signal follows the square law only when this is much smaller than \(pN\), that is, for \(x\gg u/p\).

Thermal polarization also perturbs exclusive pairs, but weakly. Reversing the field changes \(P\) to \(-P\) and interchanges up and down. Loss depends only on the relative orientation of the spins, so \(R\) is unchanged. An expansion in \(P\) therefore has no linear term, and the correction starts at \(P^2\).

## A worked example

Take \(r_S=1\), \(r_T=0.01\) and \(d=0.1\ \mu\text{s}^{-1}\), with \(T_1=50\ \mu\)s, at 300 K. These are round model values, not fitted to a particular material. Then

\[
m=0.1+\frac{1+0.03}{4}=0.3575,\qquad
u=\frac{0.99}{4}=0.2475\ \mu\text{s}^{-1}.
\]

The antiparallel and parallel loss rates are 0.605 and 0.110 \(\mu\text{s}^{-1}\). With \(G=1\ \mu\text{s}^{-1}\), the steady state holds 0.928 antiparallel and 3.989 parallel pairs, 4.917 in all. The recombining fraction is \(1-0.1\times4.917=0.508\).

Saturation reduces the number of pairs to \(1/0.3575=2.797\) and raises the fraction to 0.720. The difference is \(\Delta R/G=0.212\), or a relative rise \(\Delta R/R=0.417\) of the pair recombination.

The scale \(w_c\) is 0.0931 \(\mu\text{s}^{-1}\), compared with \(w_0=0.020\ \mu\text{s}^{-1}\). Relaxation therefore costs a moderate part of the signal: without it \(\Delta R/G\) would be 0.257. A partner-exchange rate of \(2(0.0931+0.020)=0.226\ \mu\text{s}^{-1}\) would halve the signal.

Now compare 10 mT with 350 mT, for which the resonance frequencies at \(g=2\) are 0.280 and 9.80 GHz. The rates and \(T_1\) are held fixed.

| Quantity | 10 mT | 350 mT |
|---|---:|---:|
| \(P\) | \(2.24\times10^{-5}\) | \(7.84\times10^{-4}\) |
| \(\Delta R/R\), fast partner exchange | \(1.14\times10^{-9}\) | \(1.39\times10^{-6}\) |
| \(\Delta R/R\), exclusive, saturated, \(P=0\) | 0.417 | 0.417 |

The second row divides \(\Delta R_{\rm exchange}\) by the recombination rate of fully mixed pairs, \(G(1-d/m)\). It grows by \(35^2=1225\). This row is the ideal limit of independent partners: \(u/p\) is about \(6\times10^7\ \mu\text{s}^{-1}\) at 10 mT and \(5\times10^4\ \mu\text{s}^{-1}\) at 350 mT. Under saturation, slower exchange leaves a larger signal that depends less on field. For exclusive pairs at 350 mT, solving the four population equations numerically with thermal polarization included changes the saturated \(\Delta R\) by a relative \(1.2\times10^{-6}\). That is negligible here.

## From a pair to a resonance line

A real microwave field has finite strength. In the frame rotating with it, spin a has the Hamiltonian \(\delta S_z+\omega_1S_x\), in units with \(\hbar=1\), where \(\delta\) is the detuning. Let 1 and 2 be its two orientations, with b fixed. If their coherence decays at rate \(\Gamma\),

\[
\dot\rho_{12}=-(\Gamma+i\delta)\rho_{12}-\frac{i\omega_1}{2}(\rho_{22}-\rho_{11}),
\qquad
\dot\rho_{11}\big|_{\rm drive}=-\omega_1\,{\rm Im}\,\rho_{12}.
\]

Setting \(\dot\rho_{12}=0\) and inserting the result in the second equation gives a flip rate

\[
W=\frac{\omega_1^2}{2}\frac{\Gamma}{\Gamma^2+\delta^2}.
\]

The decay rate has three parts. Loss contributes \(\tfrac12(k_A+k_P)=m\). For isotropic magnetic noise that fluctuates much faster than the precession, relaxation of a contributes \(1/T_1\); slower noise would add dephasing, which is neglected here. Flips of b contribute another \(1/T_1\): they occur at \(1/(2T_1)\), and each moves the coherence to a pair of levels where the driven coherence has the opposite sign, which doubles the effect. Thus \(\Gamma=m+2w_0\).

Substituting \(W\) into \(\Delta R(W)\) gives a Lorentzian proportional to \(1/(h^2+\delta^2)\), with half-width

\[
h^2=\Gamma^2+\frac{\omega_1^2\Gamma}{2(w_c+w_0)} .
\]

A rotating field of 0.05 mT gives \(\omega_1=8.79\) rad/\(\mu\)s. On resonance \(W=97\ \mu\text{s}^{-1}\), far above \(w_c+w_0\). The half-width corresponds to 0.066 mT.

Different pairs have different hyperfine fields, here with a Gaussian spread of 0.5 mT rms. Most are off resonance at any one setting. If \(\Delta R_0\) is the response at \(\delta=0\) and \(s\) the spread in the same units as \(h\), the response at the line centre is

\[
\overline{\Delta R}=\Delta R_0\int_{-\infty}^{\infty}
\frac{h^2}{h^2+\delta^2}\,
\frac{e^{-\delta^2/(2s^2)}}{\sqrt{2\pi}\,s}\,d\delta .
\]

A spread of 0.001 in \(g\) adds a width proportional to field: 0.005 mT at 10 mT and 0.175 mT at 350 mT. Adding widths in quadrature gives totals of 0.500 and 0.530 mT. With spin-spin coupling neglected, the integral gives \(\overline{\Delta R}/R=0.0625\) and 0.0593.

If 0.1% of the device current flows through such pairs and follows their recombination in proportion, the current changes are \(6.2\times10^{-5}\) and \(5.9\times10^{-5}\). The second is 5% below the first, at fixed microwave field.

These figures count the resonance of spin a alone. Spin b has a line of its own. With a \(g\)-difference of 0.003, the line centres nearly coincide at 10 mT but lie about 0.5 mT apart at 350 mT. For two equal Gaussian lines that add, the midpoint then lies \(0.26/0.53\approx0.5\) widths from each centre. This multiplies the height by \(e^{-0.5^2/2}\approx0.88\), a further loss of up to about a tenth in the combined peak. Simple addition overestimates the loss somewhat: a pair with both spins in resonance responds less than the sum of two separate responses, and such pairs are more common at 10 mT.

## When the field is too small

Each spin precesses about its own total field, including the hyperfine part. Let the two total fields make an angle \(\theta\). The singlet probability is \(\tfrac14-\langle\mathbf S_a\cdot\mathbf S_b\rangle\). When both spins point along their own fields, \(\langle\mathbf S_a\cdot\mathbf S_b\rangle=\tfrac14\cos\theta\), and reversing one changes the sign. The singlet contents are therefore \((1-\cos\theta)/4\) and \((1+\cos\theta)/4\). The mean loss rate \(m\) is unchanged, while

\[
u\to u\cos\theta .
\]

For large \(B\), \(\theta\) is the difference of the transverse hyperfine fields divided by \(B\). If each component has rms value \(\sigma\), that difference has variance \(2\sigma^2\) in each of two directions. Hence \(\langle\sin^2\theta\rangle\simeq4\sigma^2/B^2\), which is 0.01 at 10 mT.

At zero applied field the directions are random and \(\langle\cos^2\theta\rangle=1/3\). The denominator of \(\Delta R_{\rm sat}\) also grows when \(u\) is reduced, so the average for uncoupled spins falls below one third of its high-field value.

Exchange and dipolar coupling act differently: they partly restore pure singlet and \(T_0\) states. The antiparallel loss rates then spread about their mean. Without relaxation, and with level splittings much larger than the loss rates, \(N\) is a sum of inverse loss rates. The inverse is a convex function, so the spread increases \(N\).

To include these effects together, the steady-state density matrix \(\rho\) was solved numerically from

\[
0=-i[H,\rho]-\tfrac12(K\rho+\rho K)-d\rho+\mathcal L\rho+\frac G4\mathbf 1 .
\]

Here \(K=r_S\Pi_S+r_T\Pi_T\), with \(\Pi_S\) and \(\Pi_T\) the singlet and triplet projectors, and \(\mathcal L\) describes isotropic relaxation. \(H\) contains the applied field, random hyperfine fields, the \(g\)-difference of 0.003, an exchange coupling of 1 MHz, and the dipolar coupling for a distance of 3 nm, 1.92 MHz. The average is over 4000 random sets of hyperfine fields and pair axes, the same at each field. The quantity reported is the gap between the undriven recombination rate and that of fully mixed pairs, divided by \(G\):

| \(B\) (mT) | Gap |
|---:|---:|
| 0 | 0.060 |
| 0.5 | 0.066 |
| 2 | 0.156 |
| 10 | 0.2145 |
| 350 | 0.2172 |

Sampling errors are at most 0.001. The gap is the rise in recombination that complete mixing of the spin states would give; it is not a driven spectrum. It changes little up to 0.5 mT, rises steeply over the next few millitesla, and is only about 1% larger at 350 mT than at 10 mT. Both high-field values slightly exceed the uncoupled result 0.212, the direction expected from spin-spin coupling.

## Comparison with real devices

Electrically detected resonance of silicon interface defects typically gives small relative current changes; \(10^{-4}\) or less is a rough guide. The calculated \(6\times10^{-5}\) lies in that range largely because the pair fraction was chosen as 0.1%, so it does not predict a particular device. Real pairs have a broad distribution of separations, and hence of \(r_S\), \(d\) and exchange coupling, and their formation rate may respond to the current. One assumption that bears directly on field dependence is a constant \(T_1\). If it were 10 \(\mu\)s at one field and 50 \(\mu\)s at the other, the saturated \(\Delta R/G\) would be 0.124 against 0.212, a 41% reduction. That exceeds the line-shape effects estimated above, but remains far from the factor of 1225 for statistically independent carriers. When \(T_1\), microwave field and linewidth are known to be comparable at the two fields, a flat signal therefore points to a correlation created by selective loss rather than to thermal polarization. It does not prove that pairs are strictly exclusive, because moderate partner exchange makes the signal smaller but leaves it flat.
